# Chip section in wafer grinding: dropping the assumption of a slow wafer

## The result and its premises

In infeed grinding, a cup wheel of radius $R_w$ and rim width $W$ turns with rim speed $V_s$ and descends at speed $f$ onto a rotating wafer. The mean chip cross-section at wafer radius $r$ is

$$A_0(r)=\frac{2\pi r f}{C\,W V_s}\sqrt{1-\frac{r^2}{4R_w^2}}\,,\tag{1}$$

where $C$ is the number of active grits per unit rim area. The premises are:

1. The rim passes through the wafer centre and cuts along one arc from centre to edge. The geometry is treated as planar, with $r<2R_w$.
2. The rim is narrow, $W\ll r$ and $W\ll R_w$, and $C$ is a constant, independent of position and speeds.
3. Grinding is steady: the whole surface recedes at speed $f$, and all of the removed volume leaves as chips.
4. The wafer is slow: a grit moves through the silicon at speed $V_s$.

This page drops premise 4 and keeps the others.

## Where the assumption enters

Put the wafer centre at the origin and the wheel axis at $(0,R_w)$. A grit that has turned through an angle $\theta$ since passing the wafer centre is at

$$(x,y)=R_w(\sin\theta,\;1-\cos\theta),\qquad r=2R_w\sin\frac{\theta}{2}.$$

With the arc length $s=R_w\theta$,

$$\frac{dr}{ds}=\cos\frac{\theta}{2}=\sqrt{1-\frac{r^2}{4R_w^2}}\,.$$

The annulus between $r$ and $r+dr$ loses volume at the rate $2\pi r f\,dr$. At any instant $CW\,ds$ grits cut in it. Let $V$ be their speed relative to the wafer and $A$ their mean chip section, measured perpendicular to the groove. Each removes on average a volume $AV$ per unit time, so

$$2\pi r f\,dr=CW\,ds\;A\,V,\qquad A=\frac{2\pi r f}{C\,W V}\,\frac{dr}{ds}.\tag{2}$$

Setting $V=V_s$ gives Eq. (1). This substitution is where premise 4 enters; without it, $A=A_0V_s/V$.

## The cutting speed on a rotating wafer

Let the wafer turn with angular velocity $\omega$, counted positive when wafer and wheel turn in the same sense as seen from the same side. The velocities of the grit and of the silicon beneath it are

$$\mathbf v_g=V_s(\cos\theta,\;\sin\theta),\qquad \mathbf v_w=\omega(-y,\;x).$$

Their scalar product is

$$\mathbf v_g\cdot\mathbf v_w=V_s\,\omega R_w(1-\cos\theta)=V_s\,\frac{\omega r^2}{2R_w}.$$

Define the ratio of angular velocities $k=\omega R_w/V_s$ and the scaled radius $\rho=r/R_w$. Then

$$V^2=(\mathbf v_g-\mathbf v_w)^2=V_s^2-V_s\frac{\omega r^2}{R_w}+\omega^2r^2=V_s^2\left[1-k(1-k)\rho^2\right],$$

and Eq. (2) gives

$$\frac{A}{A_0}=\frac{1}{\sqrt{1-k(1-k)\rho^2}}.\tag{3}$$

At $k=1$ the two bodies turn together, their relative motion is a translation at speed $V_s$, and Eq. (3) returns $A=A_0$.

## The first correction

Expanding Eq. (3) for small $k$,

$$\frac{A}{A_0}=1+\frac{k\rho^2}{2}+k^2\left(\frac{3\rho^4}{8}-\frac{\rho^2}{2}\right)+O(k^3).$$

The first relative correction is therefore

$$\delta_1=\frac{k\rho^2}{2}=\frac{\omega r^2}{2R_wV_s}.\tag{4}$$

It equals the speed ratio $\omega r/V_s$ times the factor $r/(2R_w)=\sin(\theta/2)$, which projects the wafer velocity onto the direction of the rim. The component across the rim changes $V$ at second order.

For $0<k<1$ the silicon moves with the grit, the groove cut per unit time is shorter, and the same volume needs a larger section. For $k<0$ the groove is longer and the section smaller. In both cases the departure from Eq. (1) grows with $r$ and is largest at the wafer edge.

For geometrically similar grooves, the section is a constant $g$ times the square of the depth. The root-mean-square grit depth is then $h=\sqrt{A/g}$, and with $h_0=\sqrt{A_0/g}$,

$$\frac{h}{h_0}=\left[1-k(1-k)\rho^2\right]^{-1/4}=1+\frac{k\rho^2}{4}+O(k^2).$$

The correction vanishes as $r^2$ towards the centre. The law $h\propto\sqrt r$ in the range $W\ll r\ll R_w$ thus keeps both its exponent and its prefactor.

## Size in fine grinding

Take a silicon wafer of diameter 300 mm and a mesh 2000 wheel, described by a model with these assumed parameters:

- wheel radius 150 mm and rim width 3 mm;
- active grit density 500 mm⁻² and groove shape factor $g$ = 2;
- infeed speed 300 nm/s;
- 40 revolutions per second for the wheel and 4 for the wafer.

The rim speed is 37.7 m/s, and $k$ = ±0.10 according to the sense of rotation. The last two columns give $A/A_0-1$ from Eq. (3).

| $r$ (mm) | $A_0$ (nm²) | $\delta_1$ (%) | Same sense (%) | Opposite sense (%) |
|---|---|---|---|---|
| 30 | 995 | ±0.20 | +0.18 | -0.22 |
| 75 | 2420 | ±1.25 | +1.14 | -1.35 |
| 150 | 4330 | ±5.00 | +4.83 | -5.08 |

At the edge, Eq. (4) differs from the full correction by 0.17 percentage points for the same sense and 0.08 for the opposite sense. The model's grit depth there moves from $h_0$ = 46.5 nm to 47.6 nm and 45.3 nm, respectively. Reversing the wafer from the opposite to the same sense enlarges the edge section by 10.4 %, although Eq. (1) gives the same value for both.

The percentages depend on $k$ and $\rho$ alone, so they are independent of the assumed $C$, $W$, $f$ and $g$. By Eq. (4), the first correction stays below a tolerance $\varepsilon$ for

$$r<R_w\sqrt{\frac{2\varepsilon}{\lvert k\rvert}}.$$

For a tolerance of 1 %, this covers the model wafer out to $r$ = 67 mm. Covering it out to the edge requires a wafer speed below 0.80 revolutions per second at the same wheel speed.